# One-dimensional drift and field-dependent mobility in a dipolar random potential: verification in Python

```python
"""
Drift of a charge in the correlated random potential of frozen dipoles.

Result under test, for one-dimensional overdamped motion on an infinitely
long line, with the dipolar energy taken as a Gaussian random function:
  mu/mu0 = 1 / { f * Int_0^inf dy exp[-f*y + s^2*(1 - c(y))] }
with y in units of the correlation length a, and
  c(y) = erf(sqrt(pi)*y/2)/y     normalized energy correlation,
  s = sigma/kT                   rms energy disorder over temperature,
  f = e*E*a/kT                   reduced field,
  mu0 = e*D/kT                   mobility without disorder.
When the 1/y tail dominates:
  ln(mu/mu0) = -s^2 - ln[z*K1(z)],  z = 2*s*sqrt(f),
which for z well above 1 is nearly linear in z, hence in the square root
of the field.
The carrier charge is a Gaussian cloud of standard deviation w.
Hartree atomic units (e = 1) are used for the worked example.
"""
import numpy as np
from scipy import constants, special

# ---------- model parameters, atomic units ----------
density, dipole, eps, width, kT = 0.002, 0.5, 3.0, 8.0, 0.001
a = np.sqrt(np.pi) * width
sigma = np.sqrt(4 * np.pi * density * dipole**2 / (3 * eps**2 * a))
s = sigma / kT
field_unit = constants.physical_constants[
    "atomic unit of electric field"][0] / 100.0          # V/cm
kelvin = constants.physical_constants["hartree-kelvin relationship"][0]


def corr(y):
    """Normalized correlation of the dipolar energy, y in units of a."""
    return special.erf(np.sqrt(np.pi) * y / 2) / y


# ---------- mobility by quadrature on a logarithmic grid ----------
log_y = np.linspace(-30.0, 30.0, 60001)
y_grid = np.exp(log_y)
log_step = np.log(log_y[1] - log_y[0])


def log_q(f, s_val, correlation=corr):
    """ln of f*Int exp(-f*y - s^2*c(y)) dy."""
    expo = log_y + np.log(f) - f * y_grid - s_val**2 * correlation(y_grid)
    return special.logsumexp(expo) + log_step


def log_mobility(f, s_val):
    return -s_val**2 - log_q(f, s_val)


# ---------- dipole statistics by two-centre quadrature ----------
t, wt = np.polynomial.legendre.leggauss(400)
u, wu = np.polynomial.legendre.leggauss(160)
scale = 4 * width
r = scale * (1 + t) / (1 - t)
volume = (2 * np.pi * r**2 * wt * 2 * scale / (1 - t)**2)[:, None] * wu
z_pos = r[:, None] * u
rho_pos = r[:, None] * np.sqrt(1 - u**2)


def cloud_field(center):
    """Axial and radial field of a unit Gaussian charge on the axis."""
    dz = z_pos - center
    d = np.sqrt(dz**2 + rho_pos**2)
    g = (special.erf(d / (np.sqrt(2) * width)) / d**2
         - np.sqrt(2 / np.pi) * np.exp(-d**2 / (2 * width**2)) / (width * d))
    return g * dz / d, g * rho_pos / d


corr_error = 0.0
for sep in (0.5, 1.5, 4.0):
    gz1, gr1 = cloud_field(-sep * a / 2)
    gz2, gr2 = cloud_field(sep * a / 2)
    overlap = np.sum(volume * (gz1 * gz2 + gr1 * gr2))
    covariance = density * dipole**2 / (3 * eps**2) * overlap
    corr_error = max(corr_error, abs(covariance / sigma**2 - corr(sep)))
assert corr_error < 1e-4

# exact average of exp[(U(y)-U(0))/kT] for Poisson dipoles at y = 4a
q = dipole / (eps * kT) * np.sqrt((gz1 - gz2)**2 + (gr1 - gr2)**2)
q_safe = np.maximum(q, 1e-2)
excess = np.where(q < 1e-2, q**2 / 6 + q**4 / 120,
                  np.sinh(q_safe) / q_safe - 1)
poisson_exponent = density * np.sum(volume * excess)
gauss_exponent = s**2 * (1 - corr(4.0))
non_gaussian = poisson_exponent - gauss_exponent
assert 0 < non_gaussian < 0.2

# ---------- steady flux on random hopping rings ----------
# Unit of length a, D = 1, kT = 1. The ring potential is synthesized
# from the one-dimensional spectrum of the dipolar correlation.
rng = np.random.default_rng(1)
s_ring, sites, rings = 1.5, 16384, 400
w_red = 1 / np.sqrt(np.pi)
hop = 0.25 * w_red
length = sites * hop
k = 2 * np.pi * np.arange(1, sites // 2 + 1) / length
spectrum = s_ring**2 * special.exp1((k * w_red)**2)
modes = np.zeros((sites // 2 + 1, rings), dtype=complex)
modes[1:] = (rng.standard_normal((k.size, rings))
             + 1j * rng.standard_normal((k.size, rings)))
modes[1:] *= np.sqrt(spectrum / (2 * length))[:, None]
energy = np.fft.irfft(modes, n=sites, axis=0) * sites
rise = np.roll(energy, -1, axis=0) - energy
ring_results = []
for f_ring in (0.3, 1.0):
    # unit flux: forward*n[i] - backward*n[i+1] = 1 on every bond
    source = hop**2 * np.exp((rise - f_ring * hop) / 2)
    ratio = np.exp(rise - f_ring * hop)
    occupation = np.zeros(rings)
    for i in range(sites - 1, -1, -1):       # forget the starting value
        occupation = source[i] + ratio[i] * occupation
    total = np.zeros(rings)
    for i in range(sites - 1, -1, -1):
        occupation = source[i] + ratio[i] * occupation
        total += occupation
    slowness = f_ring * total / (sites * hop)       # mu0/mu of each ring
    mean = slowness.mean()
    rel_err = slowness.std(ddof=1) / np.sqrt(rings) / mean
    predicted = np.exp(-log_mobility(f_ring, s_ring))
    # four standard errors plus one percent for the finite hop length
    assert rel_err < 0.04
    assert abs(mean / predicted - 1) < 4 * rel_err + 0.01
    ring_results.append((f_ring, -np.log(mean), rel_err, -np.log(predicted)))

# ---------- worked example: field table ----------
table = []
for E in (1e-5, 2e-5, 4e-5, 7e-5, 1e-4):
    f = E * a / kT
    z = 2 * s * np.sqrt(f)
    full = log_mobility(f, s)
    bessel = -s**2 - np.log(z * special.k1(z))
    asym = -s**2 + z - 0.5 * np.log(np.pi * z / 2) - 3 / (8 * z)
    assert -1e-7 < bessel - full < 0.03     # the core only lowers mobility
    assert abs(asym - bessel) < 0.03        # next term is of order 1/z^2
    table.append((E, f, z, s / np.sqrt(f), full, bessel, asym))

# ---------- straight-line fits over one decade of field ----------
root_E = np.linspace(np.sqrt(1e-5), np.sqrt(1e-4), 50)
ln_mu = np.array([log_mobility(x**2 * a / kT, s) for x in root_E])
fit_root = np.polyfit(root_E, ln_mu, 1)
fit_linear = np.polyfit(root_E**2, ln_mu, 1)
res_root = np.max(np.abs(np.polyval(fit_root, root_E) - ln_mu))
res_linear = np.max(np.abs(np.polyval(fit_linear, root_E**2) - ln_mu))
assert res_root < res_linear / 5
ideal_slope = 2 * s * np.sqrt(a / kT)
assert 0.8 < fit_root[0] / ideal_slope < 1.0


# ---------- local slope, temperature law and window ----------
def root_slope(E, temp):
    """d ln(mu/mu0) / d sqrt(E) from the full quadrature."""
    x, dx = np.sqrt(E), 1e-3 * np.sqrt(E)
    hi = log_mobility((x + dx)**2 * a / temp, sigma / temp)
    lo = log_mobility((x - dx)**2 * a / temp, sigma / temp)
    return (hi - lo) / (2 * dx)


slopes_T = []
for temp in (kT, 1.2 * kT):
    z = 2 * sigma / temp * np.sqrt(3e-5 * a / temp)
    ideal = 2 * sigma / temp * np.sqrt(a / temp)
    measured = root_slope(3e-5, temp)
    bessel_ratio = special.k0(z) / special.k1(z)
    assert abs(measured / (ideal * bessel_ratio) - 1) < 0.01
    slopes_T.append((temp, measured, measured / ideal, bessel_ratio))
temp_power = np.log(slopes_T[1][1] / slopes_T[0][1]) / np.log(1.2)
assert abs(temp_power + 1.5) < 0.25         # Bessel ratio also varies

window = [(E, root_slope(E, kT) / ideal_slope) for E in (1e-7, 3e-5, 1e-3)]
assert window[0][1] < 0.6 and window[1][1] > 0.8 and window[2][1] < 0.6

# ---------- low-field and high-field limits ----------
z_low = 0.05
drop = 1 - np.exp(log_q((z_low / (2 * s))**2, s))
drop_formula = z_low**2 / 2 * (np.log(2 / z_low) + 0.5 - np.euler_gamma)
assert abs(drop / drop_formula - 1) < 5e-3
assert abs(log_mobility(100.0, s)) < 0.01


# ---------- the tail of the correlation fixes the field exponent ----------
def field_exponent(correlation):
    """Local power of f in ln(mu/mu0) + s^2, deep in the tail regime."""
    hi = -log_q(1.05, 2000.0, correlation)
    lo = -log_q(1 / 1.05, 2000.0, correlation)
    return np.log(hi / lo) / (2 * np.log(1.05))


power_1 = field_exponent(corr)
power_2 = field_exponent(lambda y: 1 / (1 + y**2))
assert abs(power_1 - 1 / 2) < 0.01
assert abs(power_2 - 2 / 3) < 0.01

# ---------- output ----------
print(f"dipole density n = {density} bohr^-3")
print(f"dipole moment p = {dipole} e bohr")
print(f"screening constant = {eps}")
print(f"charge cloud width w = {width} bohr")
print(f"kT = {kT} hartree (T = {kT * kelvin:.1f} K)")
print(f"correlation length a = {a:.3f} bohr")
print(f"energy disorder sigma = {sigma:.6f} hartree")
print(f"s = sigma/kT = {s:.4f}, s^2 = {s**2:.4f}")
print(f"window estimate in f: {1/(4*s**2):.4f} to {s**2/4:.3f}")
print(f"max error of correlation c(y): {corr_error:.1e}")
print(f"exponent at y=4a, Gaussian: {gauss_exponent:.4f}")
print(f"exponent at y=4a, Poisson dipoles: {poisson_exponent:.4f}")
print(f"non-Gaussian excess: {non_gaussian:.4f}")
print(f"hopping rings: s = {s_ring}, {rings} rings, {sites} sites each")
for f_r, sim, err, pred in ring_results:
    print(f" f={f_r}: ln(mu/mu0) rings {sim:.4f} +- {err:.4f},"
          f" formula {pred:.4f}")
print("E in a.u.; y* in units of a; L = ln(mu/mu0)")
print("E        f       z       y*/a   L_full   L_Bessel L_asym")
for E, f, z, ystar, full, bessel, asym in table:
    print(f"{E:.0e} {f:7.4f} {z:7.4f} {ystar:7.3f}"
          f" {full:8.4f} {bessel:8.4f} {asym:8.4f}")
print(f"zero-field ln(mu/mu0) = {-s**2:.4f}")
print("fits for E from 1e-5 to 1e-4 a.u.:")
print(f" slope against sqrt(E) = {fit_root[0]:.2f} a.u.^-1/2")
print(f" same slope = {fit_root[0]/np.sqrt(field_unit):.5f} (cm/V)^1/2")
print(f" ideal slope = {ideal_slope:.2f} a.u.^-1/2")
print(f" fitted/ideal slope = {fit_root[0]/ideal_slope:.4f}")
print(f" largest residual, sqrt(E) line: {res_root:.4f}")
print(f" largest residual, linear-E line: {res_linear:.4f}")
print(f" field range = {1e-5*field_unit:.3e} to {1e-4*field_unit:.3e} V/cm")
print("local slope at E = 3e-5 a.u.:")
for temp, measured, ratio_ideal, bessel_ratio in slopes_T:
    print(f" kT={temp:.4f} hartree: {measured:.2f} a.u.^-1/2,"
          f" /ideal {ratio_ideal:.4f}, K0/K1 {bessel_ratio:.4f}")
print(f" effective temperature power = {temp_power:.3f}")
for E, rel in window:
    print(f"local/ideal slope at E={E:.0e} a.u.: {rel:.4f}")
print(f"low field z={z_low}: 1-Q = {drop:.6f}, formula {drop_formula:.6f}")
print(f"ln(mu/mu0) at f=100: {log_mobility(100.0, s):.5f}")
print(f"field power, 1/y tail: {power_1:.4f}")
print(f"field power, 1/y^2 tail: {power_2:.4f}")
print("all assertions hold")
```

Running it gives:

```
dipole density n = 0.002 bohr^-3
dipole moment p = 0.5 e bohr
screening constant = 3.0
charge cloud width w = 8.0 bohr
kT = 0.001 hartree (T = 315.8 K)
correlation length a = 14.180 bohr
energy disorder sigma = 0.004051 hartree
s = sigma/kT = 4.0511, s^2 = 16.4116
window estimate in f: 0.0152 to 4.103
max error of correlation c(y): 1.9e-14
exponent at y=4a, Gaussian: 12.3087
exponent at y=4a, Poisson dipoles: 12.3927
non-Gaussian excess: 0.0840
hopping rings: s = 1.5, 400 rings, 16384 sites each
 f=0.3: ln(mu/mu0) rings -1.3361 +- 0.0049, formula -1.3426
 f=1.0: ln(mu/mu0) rings -0.5969 +- 0.0020, formula -0.6013
E in a.u.; y* in units of a; L = ln(mu/mu0)
E        f       z       y*/a   L_full   L_Bessel L_asym
1e-05  0.1418  3.0510  10.758 -14.2511 -14.2511 -14.2671
2e-05  0.2836  4.3147   7.607 -13.1323 -13.1321 -13.1406
4e-05  0.5672  6.1019   5.379 -11.4977 -11.4968 -11.5012
7e-05  0.9926  8.0721   4.066  -9.6577  -9.6533  -9.6560
1e-04  1.4180  9.6480   3.402  -8.1729  -8.1598  -8.1616
zero-field ln(mu/mu0) = -16.4116
fits for E from 1e-5 to 1e-4 a.u.:
 slope against sqrt(E) = 891.64 a.u.^-1/2
 same slope = 0.01243 (cm/V)^1/2
 ideal slope = 964.80 a.u.^-1/2
 fitted/ideal slope = 0.9242
 largest residual, sqrt(E) line: 0.0467
 largest residual, linear-E line: 0.5136
 field range = 5.142e+04 to 5.142e+05 V/cm
local slope at E = 3e-5 a.u.:
 kT=0.0010 hartree: 884.10 a.u.^-1/2, /ideal 0.9164, K0/K1 0.9168
 kT=0.0012 hartree: 655.18 a.u.^-1/2, /ideal 0.8927, K0/K1 0.8944
 effective temperature power = -1.644
local/ideal slope at E=1e-07 a.u.: 0.4526
local/ideal slope at E=3e-05 a.u.: 0.9164
local/ideal slope at E=1e-03 a.u.: 0.0070
low field z=0.05: 1-Q = 0.004516, formula 0.004515
ln(mu/mu0) at f=100: -0.00086
field power, 1/y tail: 0.5005
field power, 1/y^2 tail: 0.6723
all assertions hold
```
